**Constraint counts and zero modes of silica networks**

The program tests that a fully connected SiO$_2$ unit has 9 degrees of freedom and 11 independent local constraints, of which 9 remain when the Si-O-Si angle is left free. It differentiates bond lengths and angles and finds ranks from singular values, asserting the rule $2r-3$ for atoms with $r=2$ to 6 bonds. With the oxygen angle free, it asserts three zero modes in disordered periodic cells of 8 and 64 Si, and more than three in ideal cristobalite, where the output shows 12 and 48. For $k=1$, 2 and 4 cut bridges in the disordered 64-Si cell, it asserts $3k$ zero modes. It also asserts that the harmonic thermal width of the O-Si-O angle agrees with Boltzmann quadrature within 5 percent, and that the Si-O-Si angle spreads more than 1.2 times as widely. With rough stiffnesses, the output shows that oxygen bending raises the mean energy of the softest tenth of the modes from 6.6 to 10.3 meV. For an oxide with 1 percent OH by weight, it gives $y=0.0178$ cut bridges per Si and a surplus of 0.053 degrees of freedom per unit; the formula for $y$ is asserted against a numerical root.

## Check in Python

```python
"""
Constraint counting in a silica network (three dimensions).
Result under test: a fully connected SiO2 network has 9 degrees of freedom and
11 independent local constraints per unit; leaving the Si-O-Si angle free
leaves 9 constraints, so the counts balance (Maxwell isostatic).
Exact balance: zero modes = coordinates - constraints + redundancies.
A periodic cell of fixed shape always keeps 3 translations as zero modes.
Symbols: r = number of bonds of an atom, k = number of cut Si-O-Si bridges,
y = cut bridges per Si, w = mass fraction of OH.
Lengths in angstrom, energies in eV, angles in rad unless a label says otherwise.
The networks are distorted cristobalite skeletons, not realistic glass models.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

CELL = 7.12            # cubic cell edge, angstrom
BRIDGE_OFFSET = 0.456  # sideways shift of O from the Si-Si line, angstrom
LEGS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])


def build_network(n, seed=0, ideal=False, cut=()):
    """Periodic network of n^3 cubic cells with 8 Si each; O in cut are split."""
    rng = np.random.default_rng(seed)
    quarter = CELL / 4
    base = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
    sites_a = [4 * np.array(c) + b for c in np.ndindex(n, n, n) for b in base]
    sites_b = [(s + LEGS[0]) % (4 * n) for s in sites_a]
    silicon = np.array(sites_a + sites_b)
    lookup = {tuple(s): i for i, s in enumerate(silicon)}
    n_si = len(silicon)
    positions = [quarter * s for s in silicon]
    bonds, shifts = [], []
    for ia, site in enumerate(sites_a):
        for leg in LEGS:
            far = site + leg
            ib = lookup[tuple(far % (4 * n))]
            sideways = np.cross(leg, rng.normal(size=3))
            sideways = sideways / np.linalg.norm(sideways)
            place = quarter * (site + leg / 2)
            if not ideal:
                place = place + BRIDGE_OFFSET * sideways
            oxygen = len(positions)
            bridge_number = len(bonds) // 2
            positions.append(place)
            bonds.append((ia, oxygen))
            shifts.append(np.zeros(3))
            if bridge_number in cut:
                oxygen = len(positions)
                positions.append(place.copy())
            bonds.append((ib, oxygen))
            shifts.append(quarter * (silicon[ib] - far))
    positions = np.array(positions, dtype=float)
    if not ideal:
        positions += 0.05 * rng.normal(size=positions.shape)
    return positions, np.array(bonds), np.array(shifts), n_si


def angle_pairs(bonds, column):
    """Pairs of bonds that meet at a centre: column 0 = Si, column 1 = O."""
    at_centre = {}
    for number, bond in enumerate(bonds):
        at_centre.setdefault(bond[column], []).append(number)
    return [p for group in at_centre.values() for p in combinations(group, 2)]


def lengths_and_cosines(x, bonds, shifts, pairs):
    v = x[bonds[:, 1]] - x[bonds[:, 0]] + shifts
    length = np.sqrt((v * v).sum(axis=1))
    p, q = pairs[:, 0], pairs[:, 1]
    return length, (v[p] * v[q]).sum(axis=1) / (length[p] * length[q])


def constraint_matrix(x, bonds, shifts, pairs):
    """Derivatives of bond lengths, then of angles, by the complex step."""
    pairs = np.array(pairs)
    cosine = lengths_and_cosines(x, bonds, shifts, pairs)[1]
    step = 1e-20
    z = x.astype(complex)
    flat = z.reshape(-1)
    matrix = np.empty((len(bonds) + len(pairs), flat.size))
    for j in range(flat.size):
        flat[j] += 1j * step
        parts = lengths_and_cosines(z, bonds, shifts, pairs)
        matrix[:, j] = np.concatenate(parts).imag / step
        flat[j] = x.reshape(-1)[j]
    matrix[len(bonds):] /= -np.sqrt(1 - cosine**2)[:, None]
    return matrix


def rank_of(matrix):
    s = np.linalg.svd(matrix, compute_uv=False)
    rank = int((s > 1e-9 * s[0]).sum())
    return rank, s[rank - 1] / s[0]


def zero_modes(network):
    x, bonds, shifts, _ = network
    matrix = constraint_matrix(x, bonds, shifts, angle_pairs(bonds, 0))
    rank, gap = rank_of(matrix)
    return x.size - rank, gap


# Independent angles around one atom with r randomly directed bonds
rng = np.random.default_rng(5)
print("bonds r : independent angles (from rank)")
for r in range(2, 7):
    star = np.vstack([np.zeros(3), rng.normal(size=(r, 3))])
    star_bonds = np.array([(0, i + 1) for i in range(r)])
    star_matrix = constraint_matrix(star, star_bonds, np.zeros((r, 3)),
                                    list(combinations(range(r), 2)))
    angle_rank = rank_of(star_matrix[r:])[0]
    assert angle_rank == 2 * r - 3
    print(f"  {r} : {angle_rank}")

# Local constraints per SiO2 unit, from the ranks around each atom
small = build_network(1, seed=1)
x, bonds, shifts, n_si = small
si_pairs, o_pairs = angle_pairs(bonds, 0), angle_pairs(bonds, 1)
full = constraint_matrix(x, bonds, shifts, si_pairs + o_pairs)
n_bonds = len(bonds)
local_si = 0
for centre in range(n_si):
    rows = [i for i in range(n_bonds) if bonds[i, 0] == centre]
    rows += [n_bonds + i for i, p in enumerate(si_pairs)
             if bonds[p[0], 0] == centre]
    local_si += rank_of(full[rows])[0]
first_o_row = n_bonds + len(si_pairs)
local_o = sum(rank_of(full[i:i + 1])[0] for i in range(first_o_row, len(full)))
freedom = x.size / n_si
hard = local_si / n_si
everything = (local_si + local_o) / n_si
assert (freedom, hard, everything) == (9, 9, 11)
print(f"degrees of freedom per SiO2: {freedom:.0f}")
print(f"stretching constraints per SiO2: {n_bonds / n_si:.0f}")
print(f"constraints per SiO2, all angles: {everything:.0f}")
print(f"constraints per SiO2, O angle omitted: {hard:.0f}")

# Global zero modes of disordered cells, O angle omitted
for seed in range(1, 6):
    assert zero_modes(build_network(1, seed=seed))[0] == 3
for n in (1, 2):
    network = build_network(n, seed=1)
    modes, gap = zero_modes(network)
    assert modes == 3 and gap > 1e-7
    print(f"disordered, {network[3]} Si: coordinates {network[0].size}, "
          f"zero modes {modes}")
    print(f"  smallest nonzero / largest singular value: {gap:.1e}")
full_rank = rank_of(full)[0]
redundant_full = local_si + local_o - full_rank
assert x.size - full_rank == 3 and redundant_full == 2 * n_si + 3
print(f"8 Si, all angles: redundant constraints {redundant_full}")

# Ideal crystal: the same counts but extra zero modes
for n in (1, 2):
    network = build_network(n, ideal=True)
    modes = zero_modes(network)[0]
    assert modes > 3
    print(f"ideal cristobalite, {network[3]} Si: zero modes {modes}")

# Cut bridges: three more coordinates each and no new constraint
cut_list = (0, 37, 74, 111)
for k in (1, 2, 4):
    modes = zero_modes(build_network(2, seed=1, cut=cut_list[:k]))[0]
    assert modes == max(3, 3 * k)
    print(f"disordered, 64 Si, {k} cut bridge(s): zero modes {modes}")

# Rough stiffnesses typical of silica
K_STRETCH, K_SI, K_O = 27.0, 6.0, 1.0
print(f"Si-O stretch stiffness (rough input): {K_STRETCH:.0f} eV/A^2")
print(f"O-Si-O bend stiffness (rough input): {K_SI:.0f} eV/rad^2")
print(f"Si-O-Si bend stiffness (rough input): {K_O:.0f} eV/rad^2")


def thermal_width(stiffness, rest_degrees, kt):
    """Standard deviation of one isolated angle, solid-angle weight included."""
    theta = np.linspace(0, np.pi, 20001)
    weight = np.sin(theta) * np.exp(
        -stiffness * (theta - np.radians(rest_degrees))**2 / (2 * kt))
    weight /= weight.sum()
    mean = (weight * theta).sum()
    return np.degrees(np.sqrt((weight * (theta - mean)**2).sum()))


print("rest angles (input): O-Si-O 109.5 deg, Si-O-Si 147 deg")
for temperature in (300, 1500):
    kt = const.k * temperature / const.e
    print(f"T = {temperature} K: kT = {kt:.4f} eV")
    widths = []
    for name, stiffness, rest in (("O-Si-O", K_SI, 109.5),
                                  ("Si-O-Si", K_O, 147.0)):
        simple = np.degrees(np.sqrt(kt / stiffness))
        width = thermal_width(stiffness, rest, kt)
        widths.append(width)
        if name == "O-Si-O":
            assert abs(width / simple - 1) < 0.05
        print(f"  {name} width: harmonic {simple:.1f} deg, "
              f"quadrature {width:.1f} deg")
    assert widths[1] > 1.2 * widths[0]


def soft_tenth(n):
    """Mean energy (meV) of the softest tenth of modes, without and with O bend."""
    x, bonds, shifts, n_si = build_network(n, seed=1)
    si_pairs, o_pairs = angle_pairs(bonds, 0), angle_pairs(bonds, 1)
    matrix = constraint_matrix(x, bonds, shifts, si_pairs + o_pairs)
    mass = np.repeat(np.where(np.arange(len(x)) < n_si, 28.085, 15.999), 3)
    matrix /= np.sqrt(mass)
    answer = []
    for k_o in (0.0, K_O):
        stiffness = np.concatenate([np.full(len(bonds), K_STRETCH),
                                    np.full(len(si_pairs), K_SI),
                                    np.full(len(o_pairs), k_o)])
        values = np.linalg.eigvalsh(matrix.T @ (stiffness[:, None] * matrix))
        omega = np.sqrt(np.maximum(values[3:], 0) * const.e
                        / (1e-20 * const.atomic_mass))
        energy = 1e3 * const.hbar * omega / const.e
        answer.append(energy[:len(energy) // 10].mean())
    return np.array(answer)


medium, large = soft_tenth(2), soft_tenth(3)
print("mean energy of softest tenth of modes, 216 Si:")
print(f"  O bend omitted {large[0]:.1f} meV, included {large[1]:.1f} meV")
print(f"  shift from 64 to 216 Si: {large[0] - medium[0]:+.1f} meV omitted, "
      f"{large[1] - medium[1]:+.1f} meV included")

# Broken bridges in a wet deposited oxide: each gives two Si-OH groups
M_SI, M_O, M_H = 28.085, 15.999, 1.008
m_unit, m_oh, m_water = M_SI + 2 * M_O, M_O + M_H, M_O + 2 * M_H
w = 0.01
y = w * m_unit / (2 * m_oh - w * m_water)
y_root = brentq(lambda t: 2 * t * m_oh / (m_unit + t * m_water) - w, 0, 1)
assert abs(y - y_root) < 1e-10
print(f"OH content (rough input): {100 * w:.0f} percent by weight")
print(f"cut bridges per Si: {y:.4f}")
print(f"surplus freedom per SiO2 unit: {3 * y:.3f}")
print(f"surplus relative to 9 degrees of freedom: {100 * 3 * y / 9:.2f} percent")
print("tests ok")
```

It prints:

```
bonds r : independent angles (from rank)
  2 : 1
  3 : 3
  4 : 5
  5 : 7
  6 : 9
degrees of freedom per SiO2: 9
stretching constraints per SiO2: 4
constraints per SiO2, all angles: 11
constraints per SiO2, O angle omitted: 9
disordered, 8 Si: coordinates 72, zero modes 3
  smallest nonzero / largest singular value: 4.9e-03
disordered, 64 Si: coordinates 576, zero modes 3
  smallest nonzero / largest singular value: 1.2e-03
8 Si, all angles: redundant constraints 19
ideal cristobalite, 8 Si: zero modes 12
ideal cristobalite, 64 Si: zero modes 48
disordered, 64 Si, 1 cut bridge(s): zero modes 3
disordered, 64 Si, 2 cut bridge(s): zero modes 6
disordered, 64 Si, 4 cut bridge(s): zero modes 12
Si-O stretch stiffness (rough input): 27 eV/A^2
O-Si-O bend stiffness (rough input): 6 eV/rad^2
Si-O-Si bend stiffness (rough input): 1 eV/rad^2
rest angles (input): O-Si-O 109.5 deg, Si-O-Si 147 deg
T = 300 K: kT = 0.0259 eV
  O-Si-O width: harmonic 3.8 deg, quadrature 3.8 deg
  Si-O-Si width: harmonic 9.2 deg, quadrature 8.8 deg
T = 1500 K: kT = 0.1293 eV
  O-Si-O width: harmonic 8.4 deg, quadrature 8.3 deg
  Si-O-Si width: harmonic 20.6 deg, quadrature 17.1 deg
mean energy of softest tenth of modes, 216 Si:
  O bend omitted 6.6 meV, included 10.3 meV
  shift from 64 to 216 Si: +0.3 meV omitted, -0.1 meV included
OH content (rough input): 1 percent by weight
cut bridges per Si: 0.0178
surplus freedom per SiO2 unit: 0.053
surplus relative to 9 degrees of freedom: 0.59 percent
tests ok
```
